# Why a magnetic field keeps memory in the dilute Lorentz gas

## Definitions and conventions

Point electrons of fixed speed $v$ move in a plane among fixed hard disks of radius $a$. The disk centres form a Poisson pattern of density $n$, and reflection is specular. A uniform perpendicular field bends each flight into a circle of radius $R$. Write the velocity as the complex number $ve^{i\phi}$ and choose the field direction so that $\dot\phi=+\omega$ between collisions, with

$$\omega=\frac vR,\quad T=\frac{2\pi}{\omega},\quad l=\frac1{2na},\quad \nu=\frac vl .$$

Here $l$ is the mean free path, because a path of length $s$ sweeps a strip of area $2as$, which contains $2nas=s/l$ disk centres on average.

The Boltzmann-Grad limit is $a\to0$, $n\to\infty$ with $l$ and $R$ fixed. The covered fraction, $n\pi a^2=\pi a/(2l)$, then vanishes. Electrons start at random points outside the disks with random directions. There is no other scattering. The parameter that measures memory is

$$q=e^{-\nu T}=e^{-2\pi R/l}.$$

The Boltzmann equation assumes that each collision is with a disk unrelated to the past. At zero field the dilute limit supports this, since a straight flight enters new ground and the chance of meeting an old disk again vanishes with $a$. A circular flight closes on itself, and this produces two separate contributions.

## First contribution: electrons that never collide

An orbit is free of collisions if no disk centre lies within $a$ of its circle. That region is an annulus of area

$$\pi(R+a)^2-\pi(R-a)^2=4\pi Ra .$$

It contains on average $4\pi Ran=2\pi R/l$ centres, so the Poisson probability that it is empty is $q$. Knowing that the starting point lies outside all disks changes the exponent by at most $n\pi a^2$, which vanishes in the limit.

During the first turn the survival probability is $e^{-\nu t}$. After time $T$ it stays at $q$, because further turns sweep no new area. A Markovian description would continue the exponential to zero.

## Second contribution: repeated hits on one disk

An electron that has just left a disk is on a circle passing through that disk. Unless another disk intervenes, it must come back. The new strip is free of other disks with probability $q$, so the next hit is on the same disk with probability $q$. The number $k$ of returns before a new disk is met has the distribution $(1-q)q^k$, and the mean number of hits per visit is

$$\sum_{k\ge0}(k+1)(1-q)q^k=\frac1{1-q}.$$

**The deflection repeats.** The line through the disk centre and the orbit centre is a mirror axis of both circles. It exchanges the point where the electron leaves the disk with the point where it re-enters, and it reverses the sense of travel. Compared with departure, the velocity at re-entry therefore has the same tangential component and the opposite normal component. Specular reflection had made the same change in reverse: it kept the tangential component and flipped the normal one. The electron thus arrives with the incidence angle of its previous hit, on the same side, and turns by the same signed angle $\psi$. This holds for finite $a$ too. Between the two hits the velocity turns by $2\pi$ less an amount of order $a/R$. In the limit, the deflection accumulated after $k$ returns is $(k+1)\psi$.

**New disks are met at rate $\nu$.** Successive orbits around one disk are rotated copies of a circle. Two copies at angle $\delta$ cross near the disk and at one further point. Each crossing of strips has area about $4a^2/|\sin\delta|$ and holds about $2a/(l|\sin\delta|)$ centres, which vanishes for fixed $\delta$. Angles for which the overlap stays appreciable form a window whose probability vanishes with $a$. The same estimate covers strips swept before the present disk was reached. After any collision, then, the waiting time for a new disk is exponential with rate $\nu$, whatever the past. Its centre is uniformly distributed across the strip, so the impact parameter is fresh.

**The two contributions balance in the collision count.** Electrons that collide do so at mean rate $\nu/(1-q)$: new disks at rate $\nu$, times $1/(1-q)$ hits each. They are a fraction $1-q$ of all electrons, so the rate averaged over all electrons is $\nu$, the Boltzmann value. The field leaves the number of collisions unchanged and concentrates them on fewer electrons and fewer disks.

## The average deflection

Let $\beta$ be the signed incidence angle from the normal. The impact parameter $a\sin\beta$ is uniform on $(-a,a)$, so $\beta$ has density $\tfrac12\cos\beta$, and $\psi=\pi-2\beta$. The part odd in $\beta$ drops out of the average:

$$g_m=\langle e^{im\psi}\rangle=(-1)^m\int_0^{\pi/2}\cos\beta\cos 2m\beta\,d\beta .$$

Using $2\cos\beta\cos2m\beta=\cos(2m+1)\beta+\cos(2m-1)\beta$, and $\sin[(2m\pm1)\pi/2]=\pm(-1)^m$,

$$g_m=\frac12\left[\frac1{2m+1}-\frac1{2m-1}\right]=\frac1{1-4m^2}.$$

Thus $g_0=1$, $g_1=-1/3$ and $g_2=-1/15$. A hard disk in two dimensions scatters backwards on average.

## The kinetic equation with delays

Consider a spatially uniform gas and let $F_m(t)$ be the average of $e^{im\phi}$, summed over electrons not yet known to be circling for ever. Before time $T$ these are all electrons. At $T$ those still without a collision are removed.

Every electron counted in $F_m$ meets new disks at rate $\nu$, independently of its direction, so the arrivals carry the harmonic $\nu F_m(t)$. A first hit multiplies it by $g_m$, a change of $g_m-1$. A $k$-th return at time $t$ stems from an arrival at $t-kT$ and occurs with probability $q^k$. It changes the accumulated deflection from $k\psi$ to $(k+1)\psi$, while the whole cyclotron turns contribute a factor 1. Adding these changes gives

$$\frac{dF_m}{dt}-im\omega F_m=\nu\sum_{k=0}^{[t/T]}q^k\left(g_{(k+1)m}-g_{km}\right)F_m(t-kT),$$

with the additional drop $F_m\to F_m-qF_m(0)$ at $t=T$. The brackets in the upper limit denote the integer part. For $m=0$ the right side vanishes, as conservation of electrons requires.

The term $k=0$ alone, without the drop, is the Boltzmann equation. The other terms contain the state at earlier times with weights that depend on $R/l$ and not on $a$, so diluting the disks does not remove them. The motion can be called Markovian again if the state is enlarged to include the last disk's deflection and the time since it was hit or, for an electron that has hit nothing, the time since the start. The distribution of directions by itself is not enough.

**What memory does to the velocity correlation.** Set $F_1(0)=1$ and $F_1=e^{i\omega t}y(t)$, which removes the cyclotron rotation. For $t<T$, $y=e^{-4\nu t/3}$. Just after $T$, $y=e^{-4\nu T/3}-q$. In the second period the coefficient of the delayed term is $g_2-g_1=4/15$, so

$$y'=-\tfrac43\nu y+\tfrac4{15}\nu q\,e^{-4\nu(t-T)/3}.$$

Multiplying by $e^{4\nu(t-T)/3}$ makes the left side and the damping term a total derivative, and integration gives

$$y(t)=e^{-4\nu(t-T)/3}\left[e^{-4\nu T/3}-q+\tfrac4{15}q\nu(t-T)\right].$$

The correlation of all electrons is $y+q$ for $t>T$. Take $\nu T=1$ and $\nu t=1.5$. The bracket is $0.2636-0.3679+0.0491=-0.0552$, the prefactor is $0.5134$, and the correlation is $0.3679-0.0284=0.3395$. Boltzmann gives $e^{-2}=0.1353$.

A simulation with real disks, using none of this kinetic theory, followed 8000 electrons at $\nu T=1$ and $a/R=0.005$:

| Quantity | Disks | Theory with memory | Boltzmann |
|---|---|---|---|
| Correlation, $\nu t=0.5$ | 0.510 | 0.513 | 0.513 |
| Correlation, $\nu t=1.5$ | 0.337 | 0.340 | 0.135 |
| Correlation, $\nu t=2.5$ | 0.364 | 0.366 | 0.036 |
| Never colliding | 0.365 | 0.368 | 0 |
| Next hit on same disk | 0.369 | 0.368 | 0 |

The correlation falls and then rises towards its plateau $q$. A single exponential in the rotating frame, which is what the Boltzmann equation gives, cannot do this. On returns to the same disk, $e^{i\psi}$ changed by at most $1.5\times10^{-10}$, which is rounding error.

## From correlation to diffusion

Define the time integral of the normalized velocity correlation,

$$K=\int_0^\infty\frac{\langle v(t)v^*(0)\rangle}{v^2}\,dt,\qquad D_{xx}=\int_0^\infty\langle v_x(t)v_x(0)\rangle dt=\frac{v^2}2\,\mathrm{Re}\,K .$$

The factor $1/2$ arises because the real part of $v(t)v^*(0)$ contains equal $x$ and $y$ contributions.

**Wandering part.** Let $I=\int_0^\infty F_1dt$. It converges: the delayed coefficients $g_{k+1}-g_k$ with $k\ge1$ are positive and add up to $-g_1=1/3$, so delayed feeding is weaker than the damping $4/3$. Integrate the delay equation for $m=1$. The smooth part of $dF_1/dt$ integrates to the total change $-1$ minus the jump $-q$, that is, to $-(1-q)$. Each delayed integral equals $I$. Hence

$$-(1-q)-i\omega I=\nu I\sum_{k\ge0}q^k(g_{k+1}-g_k).$$

Define $S=\sum_{k\ge0}q^kg_{k+1}$. Then $\sum_{k\ge0} q^kg_k=1+qS$, and the sum on the right is $S-1-qS=-[1-(1-q)S]$. With

$$\Gamma=\nu[1-(1-q)S],\qquad I=\frac{1-q}{\Gamma-i\omega}.$$

**Circling part.** After $T$ the circling electrons contribute $qe^{i\omega t}$. Since $e^{i\omega T}=1$, their running integral is $q(e^{i\omega t}-1)/(i\omega)$. It oscillates without damping, and its average over a cycle is $-q/(i\omega)=iq/\omega$. Therefore

$$K=\frac{1-q}{\Gamma-i\omega}+\frac{iq}\omega,\qquad D_{xx}=\frac{v^2}2\,\frac{(1-q)\Gamma}{\Gamma^2+\omega^2}.$$

Circling electrons add nothing to diffusion, but they do contribute to the Hall response.

**The sum.** Put $m=k+1$ and $x=\sqrt q$. Then

$$-qS=\sum_{m\ge1}\frac{x^{2m}}{4m^2-1}=\frac12\sum_{m\ge1}x^{2m}\left[\frac1{2m-1}-\frac1{2m+1}\right].$$

From $\operatorname{artanh}x=x+x^3/3+x^5/5+\dots$, the two series are $x\operatorname{artanh}x$ and $(\operatorname{artanh}x)/x-1$. Their difference gives

$$S=-\frac1q\left[\frac12-\frac{1-q}{2\sqrt q}\operatorname{artanh}\sqrt q\right].$$

For $\nu T=1$ the formula gives $\nu K=0.01896+0.15545\,i$, and numerical integration of the delay equation in time gives the same digits. The disk simulation gives $D_{xx}/(vl)=0.0097$, against $0.0095$ from the formula and $0.0162$ from Boltzmann.

## Weighing the two contributions

Boltzmann has $q=0$ in the prefactor and $\Gamma_B=4\nu/3$. The ratio of diffusion coefficients at the same field is a product:

$$\frac{D_{xx}}{D_B}=(1-q)\times\frac{\Gamma(\Gamma_B^2+\omega^2)}{\Gamma_B(\Gamma^2+\omega^2)}.$$

The first factor counts the electrons able to diffuse. The second contains the repeated hits. Subtracting 1 from it gives

$$\frac{(\Gamma_B-\Gamma)(\Gamma\Gamma_B-\omega^2)}{\Gamma_B(\Gamma^2+\omega^2)}.$$

Now $-(1-q)S$ is a weighted average of $1/3,1/15,\dots$, so $\Gamma<\Gamma_B$ for $q>0$. Repeated hits make direction decay more slowly. At weak field, $\omega^2<\Gamma\Gamma_B$, slower decay means longer excursions and helps diffusion. At stronger field an electron needs collisions in order to leave its orbit, and the same slowing hinders diffusion.

**Weak field.** For small $q$, $S\simeq-1/3-q/15$, so $(1-q)S\simeq-1/3+4q/15$ and $\Gamma/\Gamma_B\simeq1-q/5$. To first order in $q$,

$$\frac{D_{xx}}{D_B}\simeq1-q+\frac q5\,\frac{\Gamma_B^2-\omega^2}{\Gamma_B^2+\omega^2}.$$

The net effect is a reduction, dominated by circling. It is proportional to $e^{-2\pi R/l}$, and with $R\propto1/B$ it vanishes faster than any power of the field $B$. An expansion in powers of $B$ would miss it. This result, too, belongs to the dilute limit. At finite $a$ there are further memory corrections, which vanish with $a/l$ but are not exponentially small in $1/B$, and at weak enough field they dominate.

**Strong field.** When $\nu T\to0$, $1-q\simeq\nu T$. Also $(1-q)S\to0$, so $\Gamma\to\nu$ and the second factor tends to $3/4$. Hence

$$\frac{D_{xx}}{D_B}\to\frac34\nu T,\qquad D_{xx}\to\frac{v^2}2\,\frac{2\pi\nu^2}{\omega^3}.$$

Diffusion falls as $B^{-3}$, where Boltzmann gives $B^{-2}$. Most of the change is due to circling.

This law requires the dilute limit to be taken first. An orbit can touch two disks if their centres are closer than $2(R+a)$. Long-range motion needs a connected network of such pairs, which is the percolation of disks of radius $R+a$. Its threshold is roughly $n(R+a)^2=0.36$, and below it all electrons are localized and $D_{xx}=0$. In the Boltzmann-Grad limit $nR^2=R^2/(2al)\to\infty$, so the threshold is out of reach at fixed $R$. At fixed $a$ a strong enough field reaches it.

## Resistivity

For a degenerate gas of areal density $N$ and mass $m_*$, the density of states is $m_*/(\pi\hbar^2)$ and $N=m_*^2v^2/(2\pi\hbar^2)$. The Einstein relation turns $(v^2/2)K$ into the complex conductivity $\sigma=(Ne^2/m_*)K$, which relates $J_x+iJ_y$ to $E_x+iE_y$. Put $K$ over one denominator:

$$K=\frac{(1-q)\omega+iq\Gamma+q\omega}{\omega(\Gamma-i\omega)}=\frac{\omega+iq\Gamma}{\omega(\Gamma-i\omega)}.$$

The real part of $1/K$ gives

$$\rho_{xx}=\frac{m_*}{Ne^2}\,\frac{(1-q)\Gamma}{1+q^2\Gamma^2/\omega^2}.$$

Boltzmann gives the field-independent value $4m_*\nu/(3Ne^2)$. Since $(1-q)\Gamma<\Gamma_B$, memory produces a negative magnetoresistance within this model. The result is linear response: the electric field tends to zero before circling orbits have time to drift onto disks.

## An antidot array in GaAs

Take a GaAs electron gas with $N=3\times10^{11}\ \mathrm{cm^{-2}}$ and $m_*=0.067\,m_e$, and randomly placed antidots of radius 100 nm, one per square micrometre, at 0.1 T. These are rough values for such structures. The Fermi velocity is $2.37\times10^5$ m/s and $R=0.904$ µm. The mean free path is $l=1/(2\times1\times0.1)=5.0$ µm. Then

$$\frac{2\pi R}l=1.136,\quad q=0.321,\quad S=-0.358,\quad\frac\Gamma\nu=1+0.679\times0.358=1.243 .$$

With $\omega/\nu=l/R=5.53$ and $vl/2=5930\ \mathrm{cm^2/s}$,

$$D_{xx}=5930\times\frac{0.679\times1.243}{1.243^2+5.53^2}\simeq156\ \mathrm{cm^2/s}.$$

Boltzmann gives $244\ \mathrm{cm^2/s}$. The ratio 0.64 is the product of 0.68 from circling and 0.94 from repeated hits. The resistivity is 31.6 Ω against 50.1 Ω. In this ideal model about a third of the electrons never collide, and the others hit each disk they visit $1/0.679\simeq1.5$ times on average.

## What a real sample changes

**Finite disks.** Here $a/R=0.11$ and the antidots cover 3% of the area. A disk simulation at these values gives $147\ \mathrm{cm^2/s}$, 6% below the limit formula, with a statistical uncertainty of roughly two per cent, because the squared displacements of single electrons scatter by about one and a half times their mean and 8000 electrons were followed. This figure comes from one disk pattern and from path lengths between $4l$ and $12l$. It changes by a few cm²/s from pattern to pattern and falls by about $5\ \mathrm{cm^2/s}$ at path lengths out to $40l$, so the long-time value is nearer $140\ \mathrm{cm^2/s}$, about 10% below the limit. The value $n(R+a)^2=1.0$ lies above the localization threshold of 0.36.

**Smooth background disorder.** Of the departures from the model estimated here, this one is the largest. Suppose weak random deflections accumulate an angle $\delta\phi$ with $\langle\delta\phi^2\rangle=2s/l_b$ along arc $s$, where $l_b$ is the background transport mean free path. This attributes the whole background mobility to independent small-angle kicks; any part due to rare large-angle scattering would make the shift found below smaller. The sideways error after one turn is, to first order,

$$\int_0^{2\pi R}\cos\frac sR\,\delta\phi\,ds=-R\int_0^{2\pi R}\sin\frac sR\,d(\delta\phi),$$

by parts, the boundary terms being zero. Independent kicks add in variance, and $\int_0^{2\pi R}\sin^2(s/R)\,ds=\pi R$, so the variance is

$$\delta^2=R^2\,\frac2{l_b}\,\pi R=\frac{2\pi R^3}{l_b}.$$

A background mobility of $10^7\ \mathrm{cm^2/Vs}$, already high for GaAs, gives $l_b=90$ µm and $\delta=227$ nm, or $2.3a$. For a uniform first impact parameter and a Gaussian shift, 33% of the otherwise unobstructed returns still strike the disk. Circling electrons also move onto new ground at each turn. Much of the memory is therefore lost, and $D_{xx}$ should move from 156 towards the Boltzmann value. The background scattering raises that value itself from 244 to about $253\ \mathrm{cm^2/s}$, since it adds $v/l_b$ to $\Gamma_B$. How far $D_{xx}$ moves towards it is not calculated here. Reducing $\delta$ to $a$ at these $R$ and $N$ would need about $5\times10^7\ \mathrm{cm^2/Vs}$, comparable with the very best unpatterned wafers. Even then the shifts add up from turn to turn, so nearly all circling electrons reach a disk within a few tens of turns and the limiting theory is not recovered. The figures 156 cm²/s and 31.6 Ω describe the limiting theory and are not predictions for such a sample.

**Quantum effects.** The far-field diffraction angle of a disk is about $1/(k_Fa)=0.073$ rad, with $k_F$ the Fermi wave number, which over a distance $R$ amounts to 66 nm. Since $k_Fa^2/R\simeq1.5$, this distance is not yet in the far field, and the near-field width of a shadow edge, about $\sqrt{R/k_F}=81$ nm, is the better estimate. Neither length is small beside $a$, so the division into hits and misses is blurred. At 1.5 K the thermal factor of the leading quantum oscillation is $10^{-5}$, and $k_BT$ is 1.2% of the Fermi energy. Quantum oscillations and the thermal spread of speeds are therefore minor here compared with background disorder. Non-oscillating corrections from Landau quantization scale with the square of the Dingle factor and survive thermal averaging; for background quantum lifetimes of 10 to 30 ps a rough estimate puts them between a few and ten per cent.

The numerical output below lists the remaining digits.

## Table of computed values

```
DISK SIMULATION, units l = v = 1, 2 pi R/l = 1
disk radius a/l = 0.0008, a/R = 0.0050
electrons = 8000
never collide: disks 0.3648, exp(-1) 0.3679
next hit on same disk: disks 0.3685
largest change of exp(i psi) on return = 1.5e-10
velocity correlation in rotating frame:
 t nu=0.5: disks 0.5101, delay eq 0.5134, Boltzmann 0.5134
 t nu=1.5: disks 0.3371, delay eq 0.3395, Boltzmann 0.1353
 t nu=2.5: disks 0.3638, delay eq 0.3664, Boltzmann 0.0357
D/(v l): disks 0.00966, formula 0.00948
D/(v l): Boltzmann 0.01616
nu K, delay eq = 0.01896 + 0.15545 i
nu K, formula  = 0.01896 + 0.15545 i
strong field: (D/D_B)/(nu T) = 0.7500 at nu T = 0.0001
GaAs ANTIDOT EXAMPLE, rough inputs
electron density = 3.0e+11 cm^-2
effective mass = 0.067 m_e
antidot radius = 100 nm
antidot density = 1.0 um^-2
field = 0.10 T, temperature = 1.5 K
background mobility = 1.0e+07 cm^2/Vs
Fermi wave number = 0.1373 nm^-1
Fermi velocity = 2.372e+05 m/s
Fermi energy = 10.72 meV
mean free path l = 5.000 um
cyclotron radius R = 0.9037 um
2 pi R/l = 1.1356
circling fraction q = 0.3212
return sum S = -0.3584
D_xx = 155.6 cm^2/s, Boltzmann 244.1 cm^2/s
D_xx/Boltzmann = 0.6375
factor from circling 1-q = 0.6788
factor from repeated hits = 0.9392
resistivity = 31.567 ohm, Boltzmann 50.136 ohm
NEGLECTED EFFECTS IN THE EXAMPLE
a/R = 0.1107
disk area fraction = 0.0314
D_xx with finite disks = 146.7 cm^2/s
finite disks/limit formula = 0.943
circling fraction with finite disks = 0.3209
n(R+a)^2 = 1.007, localization below 0.36
background mean free path = 90.4 um
orbit shift per turn = 227 nm, shift/a = 2.27
returns still hitting the disk = 0.331
mobility for shift = a: 5.13e+07 cm^2/Vs
diffraction angle 1/(k_F a) = 0.0728 rad
Landau level spacing = 0.1728 meV
thermal damping of quantum oscillations = 1.1e-05
k_B T/E_F = 0.0121
```
